## Which way does the wave run? Frequency shifts from Dzyaloshinskii–Moriya exchange

**Student:** For a film with interfacial Dzyaloshinskii–Moriya interaction (DMI), I have a frequency shift proportional to $k\sin\varphi$, which vanishes for $\mathbf k$ along the magnetisation. For field-polarised FeGe with bulk DMI, I am asked for the shift with $\mathbf k$ along the magnetisation. Should the answer not be zero?

**Lecturer:** It is not zero, and one derivation covers both cases. Let $\mathbf M=M_s\mathbf m$ with $|\mathbf m|=1$. The dynamics without damping is

$$\partial_t\mathbf m=-\gamma\,\mathbf m\times\mathbf B_{\rm eff},\qquad \mathbf B_{\rm eff}=-\frac1{M_s}\frac{\delta E}{\delta\mathbf m},\qquad \gamma=\frac{g\mu_B}{\hbar}>0 .$$

I write the DMI energy density as

$$w=D\,\mathbf m\cdot(\mathbf P\times\mathbf m),$$

where $\mathbf P$ is a vector of first derivatives acting on the $\mathbf m$ to its right. There are two choices:

- bulk DMI: $\mathbf P=\nabla$, so $w=D\,\mathbf m\cdot(\nabla\times\mathbf m)$;
- interfacial DMI, film normal $\hat{\mathbf z}$: $\mathbf P=(\partial_y,-\partial_x,0)$.

**Student:** The second one does not look like the interfacial energy I know.

**Lecturer:** Expand it. The cross product is $\mathbf P\times\mathbf m=(-\partial_x m_z,\,-\partial_y m_z,\,\partial_x m_x+\partial_y m_y)$, so

$$w=D\left[m_z(\partial_x m_x+\partial_y m_y)-(m_x\partial_x+m_y\partial_y)m_z\right].$$

This fixes the sign convention for $D$. In the film, $D$ is the thickness average, and $\mathbf m$ is taken as uniform across the thickness.

### The DMI field

**Student:** Where does the factor of two in the shift come from?

**Lecturer:** From the two places where $\mathbf m$ appears. Vary the energy:

$$\delta E=D\int\left[\delta\mathbf m\cdot(\mathbf P\times\mathbf m)+\mathbf m\cdot(\mathbf P\times\delta\mathbf m)\right]dV .$$

Integrate the second term by parts, with periodic boundaries so that no surface term remains. The derivative moves to the other factor and gives a minus sign. Reordering the triple product gives another. The second term therefore equals the first, and

$$\mathbf B_D=-\frac{2D}{M_s}\,\mathbf P\times\mathbf m .$$

The constraint $|\mathbf m|=1$ could only add a field parallel to $\mathbf m$, which exerts no torque.

### The torque on a plane wave

**Lecturer:** Now let the field polarise the magnet along a uniform unit vector $\mathbf u$. In the film, $\mathbf u$ lies in the plane. Add a small wave

$$\mathbf m=\mathbf u+\mathrm{Re}\left[\mathbf a\,e^{i(\mathbf k\cdot\mathbf r-\omega t)}\right],\qquad \mathbf a\cdot\mathbf u=0 .$$

On the wave, $\mathbf P$ becomes $i\mathbf p$, with

$$\mathbf p=\mathbf k\ \ (\text{bulk}),\qquad \mathbf p=\mathbf k\times\hat{\mathbf z}\ \ (\text{interfacial}).$$

The uniform part gives no DMI field, since its derivatives vanish. To first order, the DMI torque is

$$-\gamma\,\mathbf u\times\mathbf B_D=\frac{2i\gamma D}{M_s}\,\mathbf u\times(\mathbf p\times\mathbf a)
=\frac{2i\gamma D}{M_s}\left[\mathbf p(\mathbf u\cdot\mathbf a)-\mathbf a(\mathbf u\cdot\mathbf p)\right]=-i\omega_D\,\mathbf a,$$

because $\mathbf u\cdot\mathbf a=0$. Here

$$\omega_D=\frac{2\gamma D}{M_s}\,\mathbf u\cdot\mathbf p .$$

**Student:** So the torque is a number times $\mathbf a$. But in a film the precession is elliptical. Why should the shift simply add to the frequency, instead of mixing with the ellipticity under a square root?

**Lecturer:** Because a multiple of the identity shifts every eigenvalue equally, whatever the other matrix is. Choose transverse axes with $\mathbf e_1\times\mathbf e_2=\mathbf u$. Then $\mathbf u\times$ acts on $(a_1,a_2)$ as

$$J=\begin{pmatrix}0&-1\\1&0\end{pmatrix}.$$

Let $B_0$ be the static effective field along $\mathbf u$. Let the remaining interactions produce the transverse wave field $-K\mathbf a$. With $H=B_0\mathbb 1+K$, the linearised equation is

$$-i\omega\,\mathbf a=\gamma JH\,\mathbf a-i\omega_D\,\mathbf a .$$

**Student:** You have hidden exchange and the dipolar field in $K$. Could they not distinguish $\mathbf k$ from $-\mathbf k$ as well?

**Lecturer:** Not under our premises. Exchange with energy density $\Lambda|\nabla\mathbf m|^2$ contributes $(2\Lambda/M_s)k^2\mathbb 1$. A uniform anisotropy contributes a real symmetric matrix without $\mathbf k$.

The dipolar field links two points through a real symmetric tensor that is even in their separation. In the film, we average both points over the thickness. Reversing the in-plane separation is then equivalent to exchanging the two heights, which leaves the average unchanged. The averaged tensor is even in the in-plane separation, so its Fourier transform is real, symmetric and even in $\mathbf k$. In the bulk crystal, evenness gives the same result directly.

Therefore $H$ is real and symmetric, with $H(-\mathbf k)=H(\mathbf k)$. The matrix $JH$ has zero trace and determinant $\det H$. The characteristic equation is

$$(\omega-\omega_D)^2=\gamma^2\det H .$$

**Student:** That has two roots. Which one is the spin wave?

**Lecturer:** Take $H$ positive definite and define $\omega_0=\gamma\sqrt{\det H}$. The roots are $\omega_D\pm\omega_0$. Since $\omega_D$ is odd in $\mathbf k$ and $\omega_0$ is even, the lower root at $\mathbf k$ is minus the upper root at $-\mathbf k$. Complex conjugation reverses both $\mathbf k$ and $\omega$, so the lower root describes the same real wave as the upper root at $-\mathbf k$. We keep

$$\omega(\mathbf k)=\omega_0(\mathbf k)+\frac{2\gamma D}{M_s}\,\mathbf u\cdot\mathbf p .$$

### Reading off the two geometries

**Student:** Then let me recover the film result. I need $\mathbf u\cdot(\mathbf k\times\hat{\mathbf z})$.

**Lecturer:** By cyclic permutation it is $\hat{\mathbf z}\cdot(\mathbf u\times\mathbf k)=k\sin\varphi$, where $k=|\mathbf k|$ and $\varphi$ is the angle from $\mathbf M$ to $\mathbf k$, counted anticlockwise about $\hat{\mathbf z}$. With $f=\omega/2\pi$, the even part cancels in the difference:

$$f(\mathbf k)-f(-\mathbf k)=\frac{\omega_D}{\pi}=\frac{2\gamma D}{\pi M_s}\,k\sin\varphi\qquad(\text{interfacial}).$$

In the surface-wave geometry, $\varphi=\pi/2$ and the difference is $2\gamma Dk/(\pi M_s)$. For $\mathbf k$ along $\mathbf M$ it is zero.

For bulk DMI, $\mathbf p=\mathbf k$. With $\theta$ the angle between $\mathbf k$ and $\mathbf M$,

$$f(\mathbf k)-f(-\mathbf k)=\frac{2\gamma D}{\pi M_s}\,k\cos\theta\qquad(\text{bulk}).$$

This is largest in magnitude for $\mathbf k$ along the magnetisation axis and zero for $\mathbf k$ perpendicular to it.

**Student:** A stronger field raises both frequencies. Why does it not change their difference?

**Lecturer:** The field enters through $H$, and $H$ cancels. This holds while $\mathbf u$, $M_s$ and $D$ stay fixed. If you reverse the field and the magnetisation follows, $\mathbf u$ changes sign and so does the difference.

**Student:** Can I see the bulk sign without matrices?

**Lecturer:** Put $\mathbf u$ and $\mathbf k$ along $z$, and let $q$ be the signed component of $\mathbf k$. The circular wave of small amplitude $\epsilon$ that precesses in the sense required by the equation of motion is

$$\delta\mathbf m=\epsilon\left(\cos(qz-\omega t),\,-\sin(qz-\omega t),\,0\right).$$

Its curl is $q\,\delta\mathbf m$, so its DMI energy density is $Dq\epsilon^2$. Reversing $q$ keeps the sense of precession but reverses the handedness of the snapshot. For $D>0$, the wave along $\mathbf M$ costs more energy and has the higher frequency.

### Is the polarised state stable?

**Student:** If the shift lowers one frequency, can it drive that frequency below zero?

**Lecturer:** It can, and then the uniform state is no longer an energy minimum. Written as a transverse field, the DMI replaces $H$ by $H+i(\omega_D/\gamma)J$. This Hermitian matrix is the quadratic energy form of the wave, up to a positive factor. Its determinant is $(\omega_0^2-\omega_D^2)/\gamma^2$, so stability requires $\omega_0>|\omega_D|$.

Take a bulk crystal without anisotropy, with internal field $B_i$ along $\mathbf u$. The dipolar wave field is $-\mu_0M_s\hat{\mathbf k}(\hat{\mathbf k}\cdot\mathbf a)$, which adds a matrix without negative eigenvalues to $H$. Hence $\omega_0\ge\gamma(B_i+2\Lambda k^2/M_s)$, while $|\omega_D|\le2\gamma|D|k/M_s$. Completing the square,

$$B_i+\frac{2\Lambda}{M_s}k^2-\frac{2|D|}{M_s}k=B_i-\frac{D^2}{2\Lambda M_s}+\frac{2\Lambda}{M_s}\left(k-\frac{|D|}{2\Lambda}\right)^2 .$$

So $B_i>D^2/(2\Lambda M_s)$ ensures stability against plane waves of every direction and wavelength.

### Numbers for a model of FeGe

**Student:** Then let us do FeGe, with $\mathbf k$ along $\mathbf M$.

**Lecturer:** For this direction $\hat{\mathbf k}\cdot\mathbf a=0$, so the dipolar wave field vanishes and

$$f(\pm k)=\frac{\gamma}{2\pi}\left(B_i+\frac{2\Lambda}{M_s}k^2\pm\frac{2D}{M_s}k\right),$$

where the plus sign means propagation along $+\mathbf M$.

The magnetic parameters are assumed, so the frequencies belong to the model:

| Assumed parameter | Value |
|---|---|
| $g$ | 2 |
| $M_s$ | 4 × 10⁵ A/m |
| $\Lambda$ | 9 × 10⁻¹² J/m |
| $D$ | 1.5 × 10⁻³ J/m² |

We choose a wavelength of 200 nm and an internal field of 0.5 T.

**Student:** First, is a continuum allowed at that wavelength?

**Lecturer:** The compiled lattice constant of FeGe is 4.6995 Å at 295 K (H. Wilhelm 2007). With $k=2\pi/\lambda=$ 3.14 × 10⁷ m⁻¹, the phase advances by 0.0148 rad over one lattice constant along $\mathbf k$. The continuum premise is that this advance is small compared with one radian.

**Student:** And the stability bound is $D^2/(2\Lambda M_s)=$ 0.312 T, which is below our field. The three terms in the bracket are 0.5 T from the field, 0.0444 T from exchange and 0.236 T from DMI.

**Lecturer:** So the two frequencies are:

- along $+\mathbf M$: $f(+k)=$ 21.8 GHz;
- along $-\mathbf M$: $f(-k)=$ 8.64 GHz.

Their difference is

$$f(+k)-f(-k)=\frac{2\gamma Dk}{\pi M_s},$$

which is 13.2 GHz. The DMI shift of each wave is half of this, 6.60 GHz, upward along $+\mathbf M$ and downward along $-\mathbf M$.

**Student:** Let me test the field independence. At an internal field of 0.8 T I get 30.2 GHz and 17.0 GHz. The difference is again 13.2 GHz.

**Lecturer:** And with interfacial DMI, the same direction of $\mathbf k$ would give no difference, because $\mathbf k\times\hat{\mathbf z}$ is perpendicular to $\mathbf M$ when $\mathbf k$ is along $\mathbf M$.